# Tetrahedron weights for 1/(z-ε) and their limit on the real axis: test program

```python
# Result under test (Hartree units). Tetrahedron with barycentric lam_i, energy eps = sum lam_i e_i,
# matrix element F = sum lam_i F_i, z = E + i eta, u_j = z - e_j, P_j = prod_{m!=j}(e_j - e_m).
#   (1/V) int F/(z-eps) = sum_i F_i r_i,  r_i = H[e1,e2,e3,e4,e_i],  H(e) = (z-e)^3 Log(z-e)
#   r_i = -u_i^2/P_i + sum_{j!=i} u_j^3 (Log u_j - Log u_i)/(P_j (e_j-e_i))   (Lambin-Vigneron)
#   A_i = -Im r_i/pi -> w_i(E) = (1/V) int lam_i delta(E-eps),  A_i = w_i + c_i eta + O(eta^2),
# where the law for A_i changes only at an E that occurs three or more times among e1,e2,e3,e4,e_i.
# The explicit sum for r_i needs distinct e_j; otherwise take its limit, the confluent H[...].
# f[...] is a divided difference in e.
import itertools
import math
import numpy as np
import mpmath as mp
import sympy as sp
from scipy import special
from scipy.constants import physical_constants

mp.mp.dps = 50
HA_EV = physical_constants['Hartree energy in eV'][0]

def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5*(b-a)*x + 0.5*(a+b), 0.5*(b-a)*w

def divdiff(f, nodes):
    # confluent divided difference; f(e, k) is the k-th derivative
    x = sorted(nodes)
    n = len(x)
    t = [f(a, 0) for a in x]
    for k in range(1, n):
        t = [f(x[i], k)/math.factorial(k) if x[i+k] == x[i]
             else (t[i+1]-t[i])/(x[i+k]-x[i]) for i in range(n-k)]
    return t[0]

def r_mp(e, z):
    z = mp.mpc(z)
    em = [mp.mpf(float(a)) for a in e]
    def H(a, k):
        u = z-a
        L = mp.log(u)
        return [u**3*L, -u**2*(3*L+1), u*(6*L+5), -(6*L+11), 6/u][k]
    return [divdiff(H, em+[em[i]]) for i in range(4)]

def prods(e):
    return [np.prod([e[j]-e[m] for m in range(4) if m != j], axis=0) for j in range(4)]

def r_lv(e, z):
    u = [z-e[j] for j in range(4)]
    L = [np.log(a) for a in u]
    P = prods(e)
    return np.array([-u[i]**2/P[i] + sum(u[j]**3*(L[j]-L[i])/(P[j]*(e[j]-e[i]))
                     for j in range(4) if j != i) for i in range(4)])

def w_across(e, E):
    P = prods(e)
    return np.array([sum(((e[j] >= E) != (e[i] >= E))*abs(E-e[j])**3/(P[j]*(e[j]-e[i]))
                     for j in range(4) if j != i) for i in range(4)])

def r_series(e, z, nmax=40):
    c = np.mean(e)
    out = []
    for i in range(4):
        h = np.zeros(nmax)
        h[0] = 1.0
        for d in list(e-c)+[e[i]-c]:
            for n in range(1, nmax):
                h[n] += d*h[n-1]
        out.append(sum(6.0/((n+1)*(n+2)*(n+3)*(n+4))*h[n]/(z-c)**(n+1) for n in range(nmax)))
    return np.array(out)

# definition side: 3D quadrature in k and plane cuts on an irregular tetrahedron
verts = np.array([[0.0, 0.0, 0.0], [1.0, 0.2, -0.1], [0.3, 0.9, 0.1], [0.2, 0.4, 1.3]])
edges = verts[1:]-verts[0]
volume = abs(np.linalg.det(edges))/6
gx, gw = gauss(0, 1, 60)
a, b, c = [g.ravel() for g in np.meshgrid(gx, gx, gx, indexing='ij')]
qw = 6*np.einsum('i,j,k->ijk', gw, gw, gw).ravel()*a*a*b
lam = np.array([1-a, a*(1-b), a*b*(1-c), a*b*c])
kpts = lam.T @ verts

def r_quad(e, z):
    eps = e[0] + kpts @ np.linalg.solve(edges, e[1:]-e[0])
    return lam @ (qw/(z-eps))

def w_geo(e, E):
    lo = [i for i in range(4) if e[i] < E]
    hi = [i for i in range(4) if e[i] >= E]
    if not lo or not hi:
        return np.zeros(4)
    if len(lo) == 2:
        pairs = [(lo[0], hi[0]), (lo[0], hi[1]), (lo[1], hi[1]), (lo[1], hi[0])]
    else:
        pairs = [(p, q) for p in lo for q in hi]
    pts = []
    for p, q in pairs:
        s = (E-e[p])/(e[q]-e[p])
        l = np.zeros(4)
        l[p], l[q] = 1-s, s
        pts.append(l)
    grad = np.linalg.norm(np.linalg.solve(edges, e[1:]-e[0]))
    w = np.zeros(4)
    for m in range(1, len(pts)-1):
        area = 0.5*np.linalg.norm(np.cross((pts[m]-pts[0]) @ verts, (pts[m+1]-pts[0]) @ verts))
        w += area*(pts[0]+pts[m]+pts[m+1])/3
    return w/(volume*grad)

def cubic_piece(e, i, lo, hi):
    x = np.linspace(lo, hi, 8)[1:-1]
    return np.poly1d(np.polyfit(x, [w_geo(e, s)[i] for s in x], 3))

def spec(e, E, eta):
    return [-mp.im(v)/mp.pi for v in r_mp(e, mp.mpc(E, eta))]

def cx(v):
    v = complex(v)
    return f"{v.real:+.6f}{v.imag:+.6f}i"

def row(v, f="{:+.6f}"):
    return " ".join(f.format(float(s)) for s in v)

# symbolic: derivatives of H, and exact simplex moments against divided differences
es, zs = sp.symbols('e z')
us, Ls = zs-es, sp.log(zs-es)
for k, form in enumerate([-us**2*(3*Ls+1), us*(6*Ls+5), -(6*Ls+11), 6/us], 1):
    assert sp.simplify(sp.diff(us**3*Ls, es, k)-form) == 0
l2, l3, l4 = sp.symbols('l2 l3 l4')
ls = [1-l2-l3-l4, l2, l3, l4]
er = [sp.Rational(-3, 10), sp.Rational(-1, 10), sp.Rational(1, 20), sp.Rational(3, 10)]
for n, i in [(0, 0), (2, 0), (2, 3), (3, 1)]:
    g = sp.expand(ls[i]*sum(p*q for p, q in zip(ls, er))**n)
    g = sp.expand(sp.integrate(g, (l4, 0, 1-l2-l3)))
    g = sp.expand(sp.integrate(g, (l3, 0, 1-l2)))
    g = sp.integrate(g, (l2, 0, 1))
    mono = lambda x, k: sp.factorial(n)/sp.factorial(n+4-k)*x**(n+4-k)
    assert g == divdiff(mono, er+[er[i]])

e = np.array([-0.30, -0.10, 0.05, 0.30])
F = np.array([1.0, 2.0, -1.0, 0.5])
E0 = 0.0
# weights at complex z against quadrature, both half planes, degenerate sets included
for z in [0.1j, -0.2+0.1j, 0.5+0.1j, 0.15-0.1j]:
    rq = r_quad(e, z)
    assert np.allclose(r_lv(e, z), rq, atol=1e-9, rtol=0)
    assert np.all(rq.imag*z.imag < 0) and np.all(abs(rq) <= 1/(4*abs(z.imag)))
    assert np.allclose(r_quad(e, z.conjugate()), r_lv(e, z).conj(), atol=1e-9, rtol=0)
    assert abs(e @ r_lv(e, z) - (z*r_lv(e, z).sum()-1)) < 1e-11
    P = prods(e)
    assert abs(rq.sum()-sum(-3*(z-e[j])**2*np.log(z-e[j])/P[j] for j in range(4))) < 1e-9
    for ed in [e, [-.2, 0, 0, .3], [0, 0, .3, .3], [0, 0, 0, .3], [.1, .1, .1, .1]]:
        ed = np.array(ed, float)
        assert np.allclose([complex(v) for v in r_mp(ed, z)], r_quad(ed, z), atol=1e-9, rtol=0)
# delta weights against plane cuts
for E in [-0.4, -0.25, -0.2, -0.1, 0.0, 0.03, 0.05, 0.15, 0.29, 0.4]:
    wg = w_geo(e, E)
    assert np.allclose(w_across(e, E), wg, atol=1e-12) and np.all(wg >= 0)
    T = lambda x, k: [max(E-x, 0.0)**3, -3*max(E-x, 0.0)**2][k]
    assert np.allclose([divdiff(T, list(e)+[e[i]]) for i in range(4)], wg, atol=1e-11)
d, s = e[1:]-e[0], -0.2-e[0]
assert np.allclose([s*s*(3-np.sum(s/d))/d.prod()]+list(s**3/(d.prod()*d)), w_geo(e, -0.2), atol=1e-12)
d, s = e[3]-e[:3], e[3]-0.15
assert np.allclose(list(s**3/(d.prod()*d))+[s*s*(3-np.sum(s/d))/d.prod()], w_geo(e, 0.15), atol=1e-12)
# spectral representation and norm
norm, hil, zsp = np.zeros(4), np.zeros(4, complex), 0.02+0.03j
for p in range(3):
    for x, w in zip(*gauss(e[p], e[p+1], 80)):
        norm += w*w_geo(e, x)
        hil += w*w_geo(e, x)/(zsp-x)
assert np.allclose(norm, 0.25, atol=1e-12) and np.allclose(hil, r_lv(e, zsp), atol=1e-9, rtol=0)

def c_closed(e, E):
    em = [mp.mpf(float(v)) for v in e]
    def S(x, k):
        u = mp.mpf(E)-x
        return mp.mpf(0) if u == 0 else [3*u*u*mp.log(abs(u)), -(6*u*mp.log(abs(u))+3*u)][k]
    return [-divdiff(S, em+[em[i]])/mp.pi for i in range(4)]

def c_geo(e, E):
    br = [0.0]+sorted(v for v in abs(e-E) if v > 1e-12)
    w0 = w_geo(e, E)
    tot = -2*w0/br[-1]
    for p, q in zip(br[:-1], br[1:]):
        for x, w in zip(*gauss(p, q, 20)):
            tot = tot + w*(w_geo(e, E+x)+w_geo(e, E-x)-2*w0)/x**2
    return tot/np.pi

for E in [-0.2, -0.1, 0.0, 0.15]:   # -0.1 is a double knot for vertex 2
    cg, cc, wg = c_geo(e, E), c_closed(e, E), w_geo(e, E)
    assert np.allclose(cg, [float(v) for v in cc], atol=1e-6)
    assert np.allclose([float((p-q)/1e-7) for p, q in zip(spec(e, E, 1e-7), wg)], cg, atol=1e-4)
w0, c0 = w_geo(e, E0), c_closed(e, E0)
half_w2 = [-0.5*cubic_piece(e, i, e[1], e[2]).deriv(2)(E0) for i in range(4)]
A5 = spec(e, E0, 1e-5)
assert np.allclose([float((A5[i]-w0[i]-c0[i]*1e-5)/1e-10) for i in range(4)], half_w2, atol=1e-2)
# complex matrix elements: discontinuity across the axis versus -Im/pi
Fc = F+1j*np.array([1.0, 0.0, 0.0, -1.0])
Iup, Idn = Fc @ r_lv(e, 1e-8j), Fc @ r_lv(e, -1e-8j)
assert abs((Idn-Iup)/(2j*np.pi)-Fc @ w0) < 1e-5 and abs(-Iup.imag/np.pi-(Fc @ w0).real) > 0.05

z0 = E0+0.1j
P = prods(e)
print("(a) e_i [Ha]:", row(e, "{:+.2f}"), "  F_i [1]:", row(F, "{:+.1f}"))
print("E [Ha] =", E0, " z [Ha] =", cx(z0))
for j in range(4):
    print(f"j={j+1} u [Ha] {cx(z0-e[j])} Log u {cx(np.log(z0-e[j]))} P [Ha^3] {P[j]:+.6f}")
r0, rq0 = r_lv(e, z0), r_quad(e, z0)
for j in range(4):
    print(f"r_{j+1} [1/Ha] closed {cx(r0[j])} quadrature {cx(rq0[j])}")
print("sum r [1/Ha]", cx(r0.sum()), " sum F r [1/Ha]", cx(F @ r0))
print("|E-e_j|^3/P_j [1]:", row(abs(E0-e)**3/np.array(P)))
print("w_i formula [1/Ha]:", row(w_across(e, E0)))
print("w_i plane cut [1/Ha]:", row(w0))
print(f"sum w = {w0.sum():.6f} 1/Ha = {w0.sum()/HA_EV:.6f} 1/eV; sum F w = {F @ w0:.6f} 1/Ha")
print("c_i [1/Ha^2]:", row(c0, "{:+.4f}"))
print("-w_i''/2 [1/Ha^3]:", row(half_w2, "{:+.3f}"))
for eta in [1e-1, 1e-2, 1e-3, 1e-4]:
    A = spec(e, E0, eta)
    print(f"eta {eta:.0e} Ha A_i [1/Ha]:", row(A))
    print("   (A_i-w_i)/eta [1/Ha^2]:", row([(p-q)/eta for p, q in zip(A, w0)], "{:+.4f}"))
print("Re r_i(E+i0) [1/Ha]:", row(r_lv(e, E0+1e-12j).real))
print(f"F+i(1,0,0,-1): sum F w {cx(Fc @ w0)}, -Im I/pi {-Iup.imag/np.pi:+.6f} [1/Ha]")

# triple knot: eta ln(1/eta); fourfold knot: mean value and logarithmic real part
ek = np.array([-0.2, 0.0, 0.0, 0.3])
dslope = cubic_piece(ek, 1, 0, .3).deriv()(0)-cubic_piece(ek, 1, -.2, 0).deriv()(0)
wk = w_geo(ek, 0.0)[1]
fk = [(spec(ek, 0, h)[1]-wk)/h for h in (1e-6, 1e-8)]
logc = float((fk[1]-fk[0])/mp.log(100))
assert abs(logc/(dslope/np.pi)-1) < 1e-4
print("triple knot e [Ha]", row(ek, "{:+.1f}"), f"w_2(0) {wk:.6f} 1/Ha, slope jump {dslope:.4f} 1/Ha^2")
print(f"  eta ln(1/eta) coefficient {logc:.4f}, jump/pi {dslope/np.pi:.4f} [1/Ha^2]")
ej = np.array([0.0, 0.0, 0.0, 0.3])
jump = cubic_piece(ej, 0, 0, .3)(0)
Aj = float(spec(ej, 0, 1e-8)[0])
relog = float(mp.re(r_mp(ej, 1e-8j)[0]-r_mp(ej, 1e-10j)[0])/mp.log(100))
assert abs(Aj/(jump/2)-1) < 1e-5 and abs(relog/jump-1) < 1e-5
print("fourfold knot e [Ha]", row(ej, "{:+.1f}"), f"jump of w_1 {jump:.6f} 1/Ha")
print(f"  A_1(0, eta=1e-8 Ha) {Aj:.6f}, dRe r_1/dln eta {relog:.6f} [1/Ha]")
# far expansion and cancellation
assert np.allclose(r_series(e, 1.0+0.1j), r_quad(e, 1.0+0.1j), atol=1e-11, rtol=0)
zf = 100+1j
ref = np.array([complex(v) for v in r_mp(e, zf)])
assert np.allclose(ref, r_quad(e, zf), rtol=1e-11, atol=0)
err_c, err_s = np.max(abs(r_lv(e, zf)/ref-1)), np.max(abs(r_series(e, zf)/ref-1))
assert err_c > 1e-9 and err_s < 1e-13
print(f"z=100+1i Ha, double precision rel. error: closed {err_c:.0e}, series {err_s:.0e}")

# (b) simple-cubic band eps = -2t(cos kx+cos ky+cos kz); F = 1 and F = cos kx cos ky
t = 0.1
def mesh(M):
    ck = np.cos(np.pi*np.arange(M+1)/M)
    base = np.indices((M, M, M)).reshape(3, -1)
    en, fn = [], []
    for perm in itertools.permutations(range(3)):
        idx, ev, fv = base.copy(), [], []
        for step in (None,)+perm:
            if step is not None:
                idx[step] += 1
            ev.append(-2*t*ck[idx].sum(axis=0))
            fv.append(ck[idx[0]]*ck[idx[1]])
        en.append(ev)
        fn.append(fv)
    return np.concatenate(en, axis=1), np.concatenate(fn, axis=1)

def zone(weights, fn):
    return np.array([weights.sum(axis=0).mean(), (weights*fn).sum(axis=0).mean()])

def rho_exact(E):
    # valid for 1 < -E/2t < 3: kz by Gauss-Legendre, the 2D part by Gauss-Chebyshev in cos kx
    th, w = gauss(0, np.arccos(-E/(2*t)-2), 60)
    sig = (-E/(2*t)-np.cos(th))[:, None]
    n = 60
    cc = sig/2+(1-sig/2)*np.cos((np.arange(n)+0.5)*np.pi/n)
    dd = sig-cc
    ker = 1/(n*np.pi*2*t*np.sqrt((1+cc)*(1+dd)))
    assert np.allclose(ker.sum(1), special.ellipk(1-sig[:, 0]**2/4)/(2*np.pi**2*t), rtol=1e-10)
    return np.array([w @ ker.sum(1), w @ (ker*cc*dd).sum(1)])/np.pi

Eb, zb = -0.3, -0.3+0.1j
tx, tw = gauss(0, 2, 16)
tau = (tx[None, :]+2*np.arange(200)[:, None]).ravel()
ph = -1j*np.tile(tw, 200)*np.exp(1j*zb*tau)
J0, J1 = special.j0(2*t*tau), special.j1(2*t*tau)
Gex = np.array([ph @ J0**3, ph @ (-J1**2*J0)])
print(f"(b) t = {t} Ha, z = {cx(zb)} Ha; M = intervals on [0,pi]")
print("Bessel G000, G110 [1/Ha]:", cx(Gex[0]), cx(Gex[1]))
errs = []
for M in (8, 16, 32):
    en, fn = mesh(M)
    G = zone(r_lv(en, zb), fn)
    errs.append(abs(G-Gex))
    print(f"M={M} ({en.shape[1]} tets) G000 {cx(G[0])} G110 {cx(G[1])} [1/Ha]")
    print("   |error| [1/Ha]:", row(errs[-1], "{:.2e}"))
ratio = errs[1]/errs[2]
assert np.all(ratio > 3.5) and np.all(ratio < 4.5) and np.all(errs[2] < 1e-2)
print("error ratio M=16/M=32 [1]:", row(ratio, "{:.3f}"))
rho, rex = zone(w_across(en, Eb), fn), rho_exact(Eb)
for eta in (1e-2, 1e-3, 1e-4):
    Am = -zone(r_lv(en, Eb+1j*eta), fn).imag/np.pi
    print(f"M=32 E={Eb} eta {eta:.0e} Ha: -Im G000/pi, -Im G110/pi [1/Ha]", row(Am))
assert np.all(abs(Am-rho) < 2e-3*rho[0])
assert abs(rho[0]/rex[0]-1) < 0.01 and abs(rho[1]/rex[1]-1) < 0.02   # h^2 is about 0.01
print("delta weights rho000, rho110 [1/Ha]:", row(rho))
print("exact rho000, rho110 [1/Ha]:", row(rex))
print(f"rho000 per spin per cell: mesh {rho[0]/HA_EV:.6f}, exact {rex[0]/HA_EV:.6f} 1/eV")
ck = np.cos(np.pi*np.arange(33)/32)
tz = np.ones(33)/32
tz[[0, -1]] /= 2
ek3 = -2*t*(ck[:, None, None]+ck[None, :, None]+ck[None, None, :])
wk3 = np.einsum('i,j,k->ijk', tz, tz, tz)
dt, dp = [], []
for E in np.linspace(-0.34, -0.26, 9):
    ex = rho_exact(E)[0]
    dt.append(-r_lv(en, E+1e-4j).sum(axis=0).mean().imag/np.pi/ex-1)
    dp.append(-np.sum(wk3/(E+1e-4j-ek3)).imag/np.pi/ex-1)
rt, rp = np.sqrt(np.mean(np.square(dt))), np.sqrt(np.mean(np.square(dp)))
assert np.max(np.abs(dt)) < 0.01 and rp > 0.05
print("9 energies in [-0.34,-0.26] Ha, eta 1e-4 Ha, M=32, rms rel. DOS error [1]:")
print(f"   tetrahedra {rt:.2e}, plain k-sum {rp:.2e}")
print(f"1 Ha = {HA_EV:.6f} eV")
print("every check passed")
```

Running it gives:

```
(a) e_i [Ha]: -0.30 -0.10 +0.05 +0.30   F_i [1]: +1.0 +2.0 -1.0 +0.5
E [Ha] = 0.0  z [Ha] = +0.000000+0.100000i
j=1 u [Ha] +0.300000+0.100000i Log u -1.151293+0.321751i P [Ha^3] -0.042000
j=2 u [Ha] +0.100000+0.100000i Log u -1.956012+0.785398i P [Ha^3] +0.012000
j=3 u [Ha] -0.050000+0.100000i Log u -2.191013+2.034444i P [Ha^3] -0.013125
j=4 u [Ha] -0.300000+0.100000i Log u -1.151293+2.819842i P [Ha^3] +0.060000
r_1 [1/Ha] closed +0.602812-1.446673i quadrature +0.602812-1.446673i
r_2 [1/Ha] closed +0.357497-1.725645i quadrature +0.357497-1.725645i
r_3 [1/Ha] closed -0.004785-1.809355i quadrature -0.004785-1.809355i
r_4 [1/Ha] closed -0.434454-1.546639i quadrature -0.434454-1.546639i
sum r [1/Ha] +0.521070-6.528313i  sum F r [1/Ha] +1.105363-3.861928i
|E-e_j|^3/P_j [1]: -0.642857 +0.083333 -0.009524 +0.450000
w_i formula [1/Ha]: +0.722789 +1.061508 +1.281179 +0.863095
w_i plane cut [1/Ha]: +0.722789 +1.061508 +1.281179 +0.863095
sum w = 3.928571 1/Ha = 0.144372 1/eV; sum F w = 1.996173 1/Ha
c_i [1/Ha^2]: -3.3808 -8.0572 -13.4265 -5.6566
-w_i''/2 [1/Ha^3]: +7.653 +38.690 +105.442 +26.786
eta 1e-01 Ha A_i [1/Ha]: +0.460490 +0.549290 +0.575936 +0.492310
   (A_i-w_i)/eta [1/Ha^2]: -2.6230 -5.1222 -7.0524 -3.7078
eta 1e-02 Ha A_i [1/Ha]: +0.689750 +0.984708 +1.156930 +0.809124
   (A_i-w_i)/eta [1/Ha^2]: -3.3040 -7.6800 -12.4249 -5.3971
eta 1e-03 Ha A_i [1/Ha]: +0.719416 +1.053489 +1.267858 +0.857465
   (A_i-w_i)/eta [1/Ha^2]: -3.3732 -8.0186 -13.3216 -5.6299
eta 1e-04 Ha A_i [1/Ha]: +0.722451 +1.060703 +1.279838 +0.862530
   (A_i-w_i)/eta [1/Ha^2]: -3.3801 -8.0533 -13.4159 -5.6540
Re r_i(E+i0) [1/Ha]: +1.636347 +1.417972 -0.128786 -1.202865
F+i(1,0,0,-1): sum F w +1.996173-0.140306i, -Im I/pi +1.092424 [1/Ha]
triple knot e [Ha] -0.2 +0.0 +0.0 +0.3 w_2(0) 2.000000 1/Ha, slope jump -50.0000 1/Ha^2
  eta ln(1/eta) coefficient -15.9155, jump/pi -15.9155 [1/Ha^2]
fourfold knot e [Ha] +0.0 +0.0 +0.0 +0.3 jump of w_1 3.333333 1/Ha
  A_1(0, eta=1e-8 Ha) 1.666665, dRe r_1/dln eta 3.333333 [1/Ha]
z=100+1i Ha, double precision rel. error: closed 5e-05, series 2e-16
(b) t = 0.1 Ha, z = -0.300000+0.100000i Ha; M = intervals on [0,pi]
Bessel G000, G110 [1/Ha]: -2.087116-2.270534i +0.470182-0.089503i
M=8 (3072 tets) G000 -2.112249-2.268202i G110 +0.443246-0.108560i [1/Ha]
   |error| [1/Ha]: 2.52e-02 3.30e-02
M=16 (24576 tets) G000 -2.093401-2.269974i G110 +0.463456-0.094317i [1/Ha]
   |error| [1/Ha]: 6.31e-03 8.27e-03
M=32 (196608 tets) G000 -2.088687-2.270395i G110 +0.468501-0.090710i [1/Ha]
   |error| [1/Ha]: 1.58e-03 2.07e-03
error ratio M=16/M=32 [1]: 4.000 3.997
M=32 E=-0.3 eta 1e-02 Ha: -Im G000/pi, -Im G110/pi [1/Ha] +0.742955 +0.095660
M=32 E=-0.3 eta 1e-03 Ha: -Im G000/pi, -Im G110/pi [1/Ha] +0.738284 +0.106531
M=32 E=-0.3 eta 1e-04 Ha: -Im G000/pi, -Im G110/pi [1/Ha] +0.737754 +0.107669
delta weights rho000, rho110 [1/Ha]: +0.737694 +0.107796
exact rho000, rho110 [1/Ha]: +0.737754 +0.107318
rho000 per spin per cell: mesh 0.027110, exact 0.027112 1/eV
9 energies in [-0.34,-0.26] Ha, eta 1e-4 Ha, M=32, rms rel. DOS error [1]:
   tetrahedra 2.62e-04, plain k-sum 4.47e-01
1 Ha = 27.211386 eV
every check passed
```
